# A straight Mott–Schottky plot does not certify the dopant density: test program

```python
"""
Result under test: a straight Mott-Schottky plot (1/C^2 against band bending V)
need not give the shallow donor density N of an n-type electrode.
  apparent density = 2 / (kappa * e * slope), C per projected area
  conformal roughness r        -> r^2 N  (relief much finer than W -> N)
  deep donors Nt, slow signal  -> N + Nt
  deep donors Nt, fast signal  -> N + Nt (1 - lambda/W)
  series resistance R, parallel reading -> local slope times 1 - (omega R C)^4
kappa = eps/(4 pi) in Gaussian units, eps*eps0 in practical units (F/cm).
W = depletion width; lambda = distance from its edge to the trap crossing.
Scaled quantities: potential in kT/e, length in Debye lengths,
capacitance in kappa / Debye length.
"""
import numpy as np
from scipy import constants as const, integrate, sparse
from scipy.sparse.linalg import spsolve

# Inputs: rough typical values for n-type GaN and round model values
eps, donors, temperature = 9.5, 1e17, 300.0
trap_density, trap_depth, cross_section = 5e16, 0.60, 1e-15
electron_mass, hole_mass, gap, donor_depth = 0.20, 1.5, 3.4, 0.020
helmholtz, resistance = 10e-6, 10.0       # F/cm2, ohm cm2
amplitude_ratio = 0.15                    # corrugation amplitude / period
coarse_period, fine_period = 4000.0, 200.0   # nm

charge = const.e
kappa = eps * const.epsilon_0 / 100
vt = const.k * temperature / charge
debye = np.sqrt(kappa * vt / (charge * donors))       # cm
unit_cap = kappa / debye                              # F/cm2


def band_density(mass, temp):
    """Effective density of states in cm^-3."""
    return 2e-6 * (2 * np.pi * mass * const.m_e * const.k * temp
                   / const.h**2)**1.5


def emission_rate(temp, lowering=0.0):
    """Thermal emission from the deep donor in 1/s."""
    speed = 100 * np.sqrt(3 * const.k * temp / (electron_mass * const.m_e))
    return (cross_section * speed * band_density(electron_mass, temp)
            * np.exp(-(trap_depth - lowering) * charge / (const.k * temp)))


def read_line(voltage, capacitance):
    """Apparent density, voltage intercept and R^2 of the fitted line."""
    inverse_square = capacitance**-2.0
    slope, offset = np.polyfit(voltage, inverse_square, 1)
    r_squared = np.corrcoef(voltage, inverse_square)[0, 1]**2
    return 2 / (kappa * charge * slope), -offset / slope, r_squared


def flat_capacitance(u):
    """Scaled capacitance from the first integral of Poisson-Boltzmann."""
    return -np.expm1(-u) / np.sqrt(2 * (u + np.expm1(-u)))


def rough_capacitance(amplitude, period, levels, depth=36.0, nx=24, nz=120):
    """2D Poisson-Boltzmann below z = amplitude*cos(2 pi x/period).

    Half a period suffices by symmetry. Grid columns follow the surface.
    Returns the scaled capacitance per projected area at each surface level.
    """
    dx, dz = period / 2 / nx, depth / nz
    x = np.linspace(0, period / 2, nx + 1)
    surface_slope = np.diff(amplitude * np.cos(2 * np.pi * x / period)) / dx
    left_x, right_x = sparse.eye(nx, nx + 1), sparse.eye(nx, nx + 1, k=1)
    left_z, right_z = sparse.eye(nz, nz + 1), sparse.eye(nz, nz + 1, k=1)
    diff_x, diff_z = (right_x - left_x) / dx, (right_z - left_z) / dz
    size = (nx + 1) * (nz + 1)
    stiffness = sparse.csr_matrix((size, size))
    for pick_x in (left_x, right_x):
        for pick_z in (left_z, right_z):
            grad_z = sparse.kron(pick_x, diff_z)
            grad_x = (sparse.kron(diff_x, pick_z)
                      - sparse.kron(sparse.diags(surface_slope) @ pick_x,
                                    diff_z))
            stiffness = stiffness + 0.25 * dx * dz * (
                grad_z.T @ grad_z + grad_x.T @ grad_x)
    stiffness = stiffness.tocsr()
    weight_x, weight_z = np.full(nx + 1, dx), np.full(nz + 1, dz)
    weight_x[[0, -1]] /= 2
    weight_z[[0, -1]] /= 2
    mass = np.kron(weight_x, weight_z)
    top = np.arange(nx + 1) * (nz + 1)
    free = np.setdiff1d(np.arange(size), top)
    u = np.zeros(size)
    result = []
    for level in levels:
        u[top] = level
        converged = False
        for _ in range(80):
            electrons = np.exp(-np.maximum(u, -1.0))
            residual = stiffness @ u + mass * (1 - electrons)
            jacobian = (stiffness + sparse.diags(mass * electrons)).tocsr()
            step = spsolve(jacobian[free][:, free].tocsc(), -residual[free])
            u[free] += step
            if np.max(np.abs(step)) < 1e-8:
                converged = True
                break
        assert converged, "Newton iteration did not converge"
        electrons = np.exp(-u)
        jacobian = (stiffness + sparse.diags(mass * electrons)).tocsr()
        response = np.zeros(size)
        response[top] = 1.0
        response[free] = spsolve(jacobian[free][:, free].tocsc(),
                                 -(jacobian @ response)[free])
        result.append(response @ (jacobian @ response) / (period / 2))
    return np.array(result)


def relief_factor(x):
    """Second-order relief correction F(qW)."""
    return (0.5 / x**2 - 1.5 / np.sinh(x)**2
            + x * np.cosh(x) / np.sinh(x)**3)


nc = band_density(electron_mass, temperature)
crossing = trap_depth - vt * np.log(nc / donors)      # V
u_trap, trap_ratio = crossing / vt, trap_density / donors
rate = emission_rate(temperature)


def trap_field_squared_half(u):
    """Half the squared scaled field at band bending u, traps in equilibrium."""
    return (u + np.expm1(-u) + trap_ratio
            * (np.logaddexp(0, u - u_trap) - np.logaddexp(0, -u_trap)))


def trap_capacitance(levels, frequency):
    """Real scaled capacitance by integrating the small-signal Riccati equation."""
    omega = 2 * np.pi * frequency

    def slope(u, g):
        filled = 1 / (1 + np.exp(u - u_trap))
        empty = 1 / (1 + np.exp(u_trap - u))
        screening = np.exp(-u) + trap_ratio * filled * empty / (
            1 + 1j * omega * empty / rate)
        return (screening - g**2) / np.sqrt(2 * trap_field_squared_half(u))

    solution = integrate.solve_ivp(slope, (0.01, levels[-1]),
                                   np.array([1.0 + 0j]), t_eval=levels,
                                   rtol=1e-8, atol=1e-10, max_step=0.25)
    assert solution.success
    return solution.y[0].real


voltage = np.linspace(1.0, 3.0, 201)
levels = voltage / vt
sample = slice(None, None, 25)
v9, u9 = voltage[sample], levels[sample]
ideal_cap = unit_cap * flat_capacitance(levels)
ideal = read_line(v9, ideal_cap[sample])
assert abs(ideal[0] / donors - 1) < 1e-4
assert abs(ideal[1] - vt) < 1e-4

# Gaussian formula evaluated in esu and compared with practical units
charge_esu = charge * const.c * 10
statvolt = const.c * 1e-6
cap_gauss = np.sqrt(eps * charge_esu * donors
                    / (8 * np.pi * (1.0 - vt) / statvolt))
assert abs(cap_gauss / (const.c**2 * 1e-5) / ideal_cap[0] - 1) < 1e-5

# Constant Helmholtz capacitance: build total voltage and capacitance
width = np.linspace(1e-5, 1.8e-5, 9)
total_v = charge * donors * (width**2 / (2 * kappa) + width / helmholtz)
with_helmholtz = read_line(total_v, 1 / (width / kappa + 1 / helmholtz))
assert abs(with_helmholtz[0] / donors - 1) < 1e-7
expected_shift = -kappa * charge * donors / (2 * helmholtz**2)
assert abs(with_helmholtz[1] / expected_shift - 1) < 1e-3

# Flat 2D solution, then weak relief against second-order theory
flat_numeric = rough_capacitance(0.0, 50.0, u9)
assert np.max(np.abs(flat_numeric / flat_capacitance(u9) - 1)) < 2e-3
test_level = 5.0 / vt
test_width = 1 / flat_capacitance(test_level)
flat_reference = rough_capacitance(0.0, 50.0, [test_level])[0]
relief_results = []
for x in (1.0, 3.0):
    wave = x / test_width
    rough = rough_capacitance(0.1 / wave, 2 * np.pi / wave, [test_level])[0]
    numeric = 2 * (rough / flat_reference - 1) / 0.1**2
    relief_results.append((x, numeric, relief_factor(x)))
    # Thermal edge width and fourth-order relief limit the agreement
    assert abs(numeric - relief_factor(x)) < 0.03

# Strong corrugations with equal roughness factor
steepness = 2 * np.pi * amplitude_ratio
roughness = integrate.quad(
    lambda t: np.sqrt(1 + (steepness * np.sin(t))**2), 0, np.pi)[0] / np.pi
rough_lines = []
for period_nm in (coarse_period, fine_period):
    period = period_nm * 1e-7 / debye
    cap = unit_cap * rough_capacitance(amplitude_ratio * period, period, u9)
    rough_lines.append(read_line(v9, cap))
# Finite depletion width leaves corrections of about one per cent or less
assert abs(rough_lines[0][0] / (roughness**2 * donors) - 1) < 0.04
assert abs(rough_lines[1][0] / donors - 1) < 0.04

# Deep donors: static limit from charge derivative, then both limits
static = trap_capacitance(levels, 0.0)
field = lambda u: np.sqrt(2 * trap_field_squared_half(u))
charge_derivative = (field(levels + 1e-3) - field(levels - 1e-3)) / 2e-3
assert np.max(np.abs(static / charge_derivative - 1)) < 1e-4
static_line = read_line(v9, unit_cap * static[sample])
assert abs(static_line[0] / (donors + trap_density) - 1) < 1e-3
static_intercept = (vt + trap_ratio * crossing) / (1 + trap_ratio)
assert abs(static_line[1] - static_intercept) < 2e-3
frequencies = (0.01, 1.0, 1e4)
trap_caps = [trap_capacitance(levels, f) for f in frequencies]
trap_lines = [read_line(v9, unit_cap * c[sample]) for c in trap_caps]
fast_width = 1 / trap_caps[-1]
trap_distance = np.sqrt(2 * (u_trap - 1))
local_density = 2 / np.gradient(fast_width**2, levels)
predicted = 1 + trap_ratio * (1 - trap_distance / fast_width)
# Thermal smearing of the trap crossing is of order one per cent
assert np.max(np.abs(local_density / predicted - 1)[2:-2]) < 0.015

# Parallel-mode reading of a capacitor in series with a resistance
omega = 2 * np.pi * 1e5
parallel = (1 / (resistance + 1 / (1j * omega * ideal_cap))).imag / omega
slope_ratio = np.gradient(parallel**-2.0) / np.gradient(ideal_cap**-2.0)
phase_product = omega * resistance * ideal_cap
assert np.max(np.abs(slope_ratio - (1 - phase_product**4))[2:-2]) < 1e-3
parallel_line = read_line(v9, parallel[sample])

# Sizes of neglected effects
binding = 2 * np.exp(donor_depth / vt) / nc
free_density = (-1 + np.sqrt(1 + 4 * binding * donors)) / (2 * binding)
neutral_ratio = binding * free_density
thermal_shift = vt * integrate.quad(
    lambda u: free_density / donors * np.exp(-u)
    + neutral_ratio * np.exp(-u) / (1 + neutral_ratio * np.exp(-u)), 0, 40)[0]
crossing_field = np.sqrt(2 * charge * donors * crossing / kappa)
lowering = np.sqrt(charge * crossing_field / (np.pi * kappa))
peak_field = np.sqrt(2 * charge * (donors + trap_density) * 3.0 / kappa)
zener = (4 * np.sqrt(2 * electron_mass * const.m_e) * (gap * charge)**1.5
         / (3 * charge * const.hbar * peak_field * 100))
nv = band_density(hole_mass, temperature)
inversion = gap - vt * np.log(nc * nv / donors**2)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


def show_line(label, line):
    print(f"{label}: N_app {line[0]:.3e} cm^-3, "
          f"intercept {line[1]:.4f} V, R^2 {line[2]:.6f}")


show("Relative permittivity", eps)
show("Shallow donor density N", donors, "cm^-3")
show("Temperature", temperature, "K")
show("Thermal voltage", vt, "V")
show("Debye length", debye * 1e7, "nm")
show("Ideal effective width at 1 V", kappa / ideal_cap[0] * 1e7, "nm")
show("Ideal effective width at 3 V", kappa / ideal_cap[-1] * 1e7, "nm")
show("Ideal capacitance at 1 V", ideal_cap[0] * 1e6, "uF/cm2")
show("Same capacitance, Gaussian", cap_gauss, "cm per cm2")
show_line("Ideal, 1 to 3 V", ideal)
for x, numeric, theory in relief_results:
    print(f"Relief factor F at qW={x:.0f}: 2D {numeric:.4f}, theory {theory:.4f}")
show("Corrugation amplitude/period", amplitude_ratio)
show("Roughness factor r", roughness)
show("r squared", roughness**2)
show_line(f"Rough, period {coarse_period:.0f} nm", rough_lines[0])
show_line(f"Rough, period {fine_period:.0f} nm", rough_lines[1])
show("Deep donor density Nt", trap_density, "cm^-3")
show("Deep donor depth", trap_depth, "eV")
show("Capture cross-section", cross_section, "cm2")
show("Band bending at trap crossing", crossing, "V")
show("Effective lambda", trap_distance * debye * 1e7, "nm")
show("Trap emission rate, no field", rate, "1/s")
show_line("Deep donors, static limit", static_line)
for frequency, line in zip(frequencies, trap_lines):
    show_line(f"Deep donors, {frequency:g} Hz", line)
show("Fast-signal width at 1 V", fast_width[0] * debye * 1e7, "nm")
show("Fast-signal width at 3 V", fast_width[-1] * debye * 1e7, "nm")
show("Fast-signal formula N_app at 1 V", predicted[0] * donors, "cm^-3")
show("Fast-signal formula N_app at 3 V", predicted[-1] * donors, "cm^-3")
show("Series resistance", resistance, "ohm cm2")
show("omega R C at 100 kHz, 1 V", phase_product[0])
show("omega R C at 100 kHz, 3 V", phase_product[-1])
show_line("Parallel reading, 100 kHz", parallel_line)
show("Helmholtz capacitance", helmholtz * 1e6, "uF/cm2")
show("Helmholtz intercept shift", with_helmholtz[1] * 1e3, "mV")
show("Bulk ionized donor fraction", free_density / donors)
show("Thermal intercept with neutral donors", thermal_shift * 1e3, "mV")
show("Degeneracy correction to kT term", 100 * donors / nc / 2**2.5, "%")
show("Field at trap crossing", crossing_field * 1e-6, "MV/cm")
show("Poole-Frenkel barrier lowering there", lowering, "eV")
show("Field-enhanced emission rate, one-dimensional estimate", emission_rate(temperature, lowering), "1/s")
show("Emission rate at 350 K, no field", emission_rate(350.0), "1/s")
show("N change if permittivity is 10.4", 100 * (eps / 10.4 - 1), "%")
show("Band bending where surface holes equal N", inversion, "V")
show("Upper bound on flat peak field at 3 V", peak_field * 1e-6, "MV/cm")
show("Interband tunnelling exponent at that field", zener)
print("finished without a failed check")
```

Output:

```
Relative permittivity: 9.5
Shallow donor density N: 1e+17 cm^-3
Temperature: 300 K
Thermal voltage: 0.02585 V
Debye length: 11.65 nm
Ideal effective width at 1 V: 101.1 nm
Ideal effective width at 3 V: 176.7 nm
Ideal capacitance at 1 V: 0.08317 uF/cm2
Same capacitance, Gaussian: 7.475e+04 cm per cm2
Ideal, 1 to 3 V: N_app 1.000e+17 cm^-3, intercept 0.0259 V, R^2 1.000000
Relief factor F at qW=1: 2D 0.3638, theory 0.3646
Relief factor F at qW=3: 2D 0.0705, theory 0.0707
Corrugation amplitude/period: 0.15
Roughness factor r: 1.194
r squared: 1.427
Rough, period 4000 nm: N_app 1.414e+17 cm^-3, intercept 0.0335 V, R^2 0.999998
Rough, period 200 nm: N_app 9.964e+16 cm^-3, intercept 0.0663 V, R^2 0.999998
Deep donor density Nt: 5e+16 cm^-3
Deep donor depth: 0.6 eV
Capture cross-section: 1e-15 cm2
Band bending at trap crossing: 0.5196 V
Effective lambda: 72 nm
Trap emission rate, no field: 4.88 1/s
Deep donors, static limit: N_app 1.500e+17 cm^-3, intercept 0.1904 V, R^2 1.000000
Deep donors, 0.01 Hz: N_app 1.500e+17 cm^-3, intercept 0.1904 V, R^2 1.000000
Deep donors, 1 Hz: N_app 1.442e+17 cm^-3, intercept 0.1086 V, R^2 0.999989
Deep donors, 10000 Hz: N_app 1.230e+17 cm^-3, intercept -0.1716 V, R^2 0.999761
Fast-signal width at 1 V: 99.24 nm
Fast-signal width at 3 V: 164.2 nm
Fast-signal formula N_app at 1 V: 1.137e+17 cm^-3
Fast-signal formula N_app at 3 V: 1.281e+17 cm^-3
Series resistance: 10 ohm cm2
omega R C at 100 kHz, 1 V: 0.5226
omega R C at 100 kHz, 3 V: 0.2991
Parallel reading, 100 kHz: N_app 1.023e+17 cm^-3, intercept -0.6057 V, R^2 0.999943
Helmholtz capacitance: 10 uF/cm2
Helmholtz intercept shift: -0.06738 mV
Bulk ionized donor fraction: 0.8579
Thermal intercept with neutral donors: 26.14 mV
Degeneracy correction to kT term: 0.7876 %
Field at trap crossing: 0.1407 MV/cm
Poole-Frenkel barrier lowering there: 0.09236 eV
Field-enhanced emission rate, one-dimensional estimate: 173.8 1/s
Emission rate at 350 K, no field: 182.9 1/s
N change if permittivity is 10.4: -8.654 %
Band bending where surface holes equal N: 3.161 V
Upper bound on flat peak field at 3 V: 0.414 MV/cm
Interband tunnelling exponent at that field: 462.6
finished without a failed check
```
